**Bipolar stress and ion-limited lifetime: reversal undoes drift, not spread**

The program tests a hopping model in which an ion must cross a gap L in hops of length a, with s = qaE/(2kT), k₀ the zero-field hop rate per direction, v the drift speed and D the spread coefficient. Under fast reversal between equal and opposite fields of equal duration, with a source wall that does not bind ions and a bias strong enough for drift to dominate the DC crossing, the mean lifetime is about (L/a) tanh s times the DC value. The program asserts that matrix solutions agree with the closed lifetime formulas for DC, fast reversal and unbalanced waves, and that a full cycle far from the walls restores the mean position while leaving a variance 4Dh, where h is the half-period. It also asserts that the gain falls steadily over the listed half-cycle drifts, that random trajectories agree with the matrix result at a drift of L/2, and that the time to 1% arrival under fast reversal follows the diffusion law. For the 20 nm example at 2 MV/cm and 398 K, with a wave that starts in the forward direction, the output gives a ceiling of about 37, a gain of 2.5 when the half-cycle drift equals the gap, and essentially no gain at twice the gap. The gain for the first 1% of arrivals is only about 7. The estimates of neglected effects show strong sensitivity to image attraction at the electrodes, trap disorder and competing wear-out.

## Verification by program

```python
# Result under test: field reversal undoes ion drift but not diffusion.
# An ion hops from a reflecting source wall to an absorbing electrode.
# The wave is symmetric and starts forward, and the bias is strong enough
# for drift to dominate the DC crossing. If the drift per half-cycle is
# well below the gap, the mean lifetime is at most about
# (gap/hop)*tanh(s) times the DC one, where s = q*field*hop/(2kT);
# if it is well above the gap, nothing is gained.
# k0: zero-field hop rate per direction; N: number of hops across the gap.
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erfc

# ---- inputs (rough typical values for Cu ions in porous SiCOH) ----
gap, hop = 20.0, 0.5              # nm
field = 2.0                       # MV/cm
temp = 398.0                      # K
barrier, attempt = 1.2, 1e13      # eV, 1/s
eps_r = 2.7
kT = sc.k * temp / sc.e           # eV
N = int(round(gap / hop))
volt = field * 0.1 * gap          # 1 MV/cm = 0.1 V/nm
s = field * 0.1 * hop / (2 * kT)
k0 = attempt * np.exp(-barrier / kT)
v = 2 * hop * k0 * np.sinh(s)     # nm/s
D = hop**2 * k0 * np.cosh(s)      # nm^2/s


def generator(right, left, n=N):
    """Master-equation matrix: reflecting left end, absorbing right end."""
    r = np.ones(n) * right
    l = np.ones(n) * left
    l[0] = 0.0
    return np.diag(-(r + l)) + np.diag(r[:-1], -1) + np.diag(l[1:], 1)


def start(n):
    e = np.zeros(n)
    e[0] = 1.0
    return e


def mean_life(G):
    return -np.linalg.solve(G, start(len(G))).sum()


def formula_life(p, r, n=N):
    if abs(p - r) < 1e-12 * p:
        return n * (n + 1) / (2 * p)
    return n / (p - r) - r * (1 - (r / p)**n) / (p - r)**2


def propagate(G, t):
    """Propagator over t, and survival integrated over t by start site.
    An extra row accumulates k0*survival, so G is never inverted: under
    a reversed field G is singular to machine precision."""
    n = len(G)
    B = np.zeros((n + 1, n + 1))
    B[:n, :n] = G
    B[n, :n] = k0
    E = expm(B * t)
    return E[:n, :n], E[n, :n] / k0


def switched_life(matrices, durations):
    """Mean life under a periodic sequence of constant fields."""
    n = len(matrices[0])
    cycle, area = np.eye(n), np.zeros(n)
    for G, t in zip(matrices, durations):
        P, survival_area = propagate(G, t)
        area = area + survival_area @ cycle
        cycle = P @ cycle
    return area @ np.linalg.solve(np.eye(n) - cycle, start(n))


def rates(x):
    return k0 * np.exp(x), k0 * np.exp(-x)


def arrival_time(G, fraction):
    e = start(len(G))
    f = lambda t: 1 - (expm(G * t) @ e).sum() - fraction
    return brentq(f, 0.01 * T_dc, 3 * mean_life(G), rtol=1e-9)


def close(x, y, tol):
    return abs(x / y - 1) < tol


kp, km = rates(s)
Gp, Gm, Gz = generator(kp, km), generator(km, kp), generator(k0, k0)
Gfast = (Gp + Gm) / 2

# ---- DC and fast-reversal lifetimes: matrix against closed formula ----
T_dc = mean_life(Gp)
assert close(T_dc, formula_life(kp, km), 1e-9)
short = 0.001 * T_dc
T_fast = formula_life(k0 * np.cosh(s), k0 * np.cosh(s))
assert close(switched_life([Gp, Gm], [short, short]), T_fast, 0.01)
ceiling = T_fast / T_dc
simple = gap / hop * np.tanh(s)
assert close(ceiling, simple, 0.05)

# small-hop limit of the ceiling
u, fine = volt / kT, 4000
sf = u / (2 * fine)
g_fine = (formula_life(np.cosh(sf), np.cosh(sf), fine)
          / formula_life(np.exp(sf), np.exp(-sf), fine))
g_cont = u**2 / (2 * (u - 1 + np.exp(-u)))
assert close(g_fine, g_cont, 2e-3)

# ---- one cycle far from walls: mean returns to zero, spread remains ----
half = 0.25 * gap / v
m = 121
pos = (np.arange(m) - m // 2) * hop
prob = np.zeros(m)
prob[m // 2] = 1.0
prob = expm(generator(kp, km, m) * half) @ prob
mean_half = pos @ prob
prob = expm(generator(km, kp, m) * half) @ prob
mean_full = pos @ prob
spread = np.sqrt(pos**2 @ prob - mean_full**2)
assert close(mean_half, v * half, 1e-6) and abs(mean_full) < 1e-6
assert close(spread**2, 2 * D * 2 * half, 1e-5)

# ---- gain against half-cycle drift ----
ratios = [0.05, 0.1, 0.25, 0.5, 0.75, 1.0, 1.5, 2.0]
gains, crossed = [], []
for x in ratios:
    t = x * gap / v
    gains.append(switched_life([Gp, Gm], [t, t]) / T_dc)
    crossed.append(1 - (expm(Gp * t) @ start(N)).sum())
assert np.all(np.diff(gains) < 0)
assert gains[0] > 0.85 * ceiling and close(gains[-1], 1, 0.01)
assert crossed[3] < 0.01 and crossed[-1] > 0.99

# independent random trajectories at half-cycle drift = gap/2
rng = np.random.default_rng(7)
walkers = 4000
t_half = 0.5 * gap / v
site, clock = np.zeros(walkers, int), np.zeros(walkers)
ends = []
while len(site):
    clock = clock + rng.exponential(1 / (kp + km), len(site))
    forward = (clock // t_half) % 2 == 0
    p_right = np.where(forward, kp, km) / (kp + km)
    step = np.where(rng.random(len(site)) < p_right, 1, -1)
    site = np.maximum(site + step, 0)
    done = site >= N
    ends.extend(clock[done])
    site, clock = site[~done], clock[~done]
mc_gain = np.mean(ends) / T_dc
mc_err = np.std(ends) / np.sqrt(walkers) / T_dc
assert abs(mc_gain - gains[3]) < 5 * mc_err

# ---- control: rest instead of reversal ----
T_uni = switched_life([Gp, Gz], [short, short])
assert close(T_uni / 2, T_dc, 0.03)

# ---- imbalance ----
duty_gain = {}
for d in (0.51, 0.55):
    T = switched_life([Gp, Gm], [2 * d * short, 2 * (1 - d) * short])
    p, r = d * kp + (1 - d) * km, d * km + (1 - d) * kp
    assert close(T, formula_life(p, r), 0.01)
    duty_gain[d] = T / T_dc
# +field for 1/3 of the time, -field/2 for 2/3: zero mean voltage
hp, hm = rates(s / 2)
T_asym = switched_life([Gp, generator(hm, hp)], [short, 2 * short])
p, r = (kp + 2 * hm) / 3, (km + 2 * hp) / 3
assert p > r and close(T_asym, formula_life(p, r), 0.01)
assert T_asym < 0.7 * T_fast
net_drift = hop * (p - r) / v

# ---- early arrivals ----
early = {}
for f in (1e-2, 1e-4):
    t_dc, t_ac = arrival_time(Gp, f), arrival_time(Gfast, f)
    both = arrival_time(Gfast, f / 2)
    early[f] = (t_dc, t_ac, t_ac / t_dc, both / t_dc)
t1 = brentq(lambda t: 2 * erfc((gap + hop / 2) / np.sqrt(4 * D * t)) - 1e-2,
            0.01 * T_dc, T_fast)
assert close(t1, early[1e-2][1], 0.05)
assert early[1e-4][2] < early[1e-2][2] < ceiling

# ---- lower field ----
low_field = 0.5
sl = s * low_field / field
lp, lm = rates(sl)
low_gain = mean_life(generator(np.cosh(sl) * k0, np.cosh(sl) * k0)) \
    / mean_life(generator(lp, lm))
assert low_gain < ceiling

# ---- neglected effects ----
eps = eps_r * sc.epsilon_0
image_c = sc.e / (16 * np.pi * eps) * 1e9          # eV nm
x = (np.arange(N + 1) + 1) * hop
U = -image_c * (1 / x + 1 / ((N + 2) * hop - x))
dU = np.diff(U) / (2 * kT)
back = np.concatenate([[0.0], dU[:-1]])
Gi_p = generator(k0 * np.exp(s - dU), k0 * np.exp(-s + back))
Gi_m = generator(k0 * np.exp(-s - dU), k0 * np.exp(s + back))
image_gain = mean_life((Gi_p + Gi_m) / 2) / mean_life(Gi_p)
assert image_gain > ceiling
image_x = np.sqrt(image_c / (field * 0.1))

trap_sigma = 0.1                                   # eV
trap_gain = []
for _ in range(300):
    w = np.exp(-rng.normal(0, trap_sigma, N) / kT)
    trap_gain.append(mean_life(Gfast * w) / mean_life(Gp * w))
trap_lo, trap_mid, trap_hi = np.percentile(trap_gain, [10, 50, 90])

lorentz = (eps_r + 2) / 3
sl2 = s * lorentz
local_gain = formula_life(np.cosh(sl2), np.cosh(sl2)) \
    / formula_life(np.exp(sl2), np.exp(-sl2))
hazard = 1 / (10 * T_dc)
wear = hazard * np.eye(N)
wear_gain = mean_life(Gfast - wear) / mean_life(Gp - wear)
E_si = field * 1e8
sheet = 0.1 * eps * E_si / sc.e * 1e-4             # 1/cm^2
pf = np.sqrt(sc.e * E_si / (np.pi * eps))          # eV
e_barrier = 3.0                                    # eV, rough
fn = 4 * np.sqrt(2 * sc.m_e) * (e_barrier * sc.e)**1.5 \
    / (3 * sc.hbar * sc.e * E_si)
bd_field = 6.0                                     # MV/cm, rough

# ---- output ----
print(f"gap {gap:.0f} nm, hop {hop} nm, hops across {N}")
print(f"field {field} MV/cm, voltage {volt:.1f} V, T {temp:.0f} K")
print(f"barrier {barrier} eV, attempt rate {attempt:.0e} 1/s")
print(f"relative permittivity {eps_r}")
print(f"kT {kT:.5f} eV, s {s:.3f}, tanh s {np.tanh(s):.3f}")
print(f"zero-field hop rate k0 {k0:.3e} 1/s")
print(f"drift speed v {v:.4e} nm/s")
print(f"spread coefficient D {D:.3e} nm^2/s = {D*1e-14:.2e} cm^2/s")
print(f"gap/v {gap/v:.0f} s, DC mean lifetime {T_dc:.0f} s")
print(f"fast-reversal mean lifetime {T_fast:.0f} s = {T_fast/3600:.2f} h")
print(f"gain ceiling {ceiling:.2f}; (gap/hop)tanh s {simple:.2f}")
print(f"qV/2kT {u/2:.1f}; small-hop ceiling {g_cont:.1f}")
print(f"one cycle, half-period {half:.0f} s: forward {mean_half:.2f} nm")
print(f"  mean after full cycle {abs(mean_full):.1e} nm")
print(f"  rms spread after full cycle {spread:.2f} nm")
print("drift/gap, frequency (mHz), gain, fraction across in 1st half:")
for x_, g, c in zip(ratios, gains, crossed):
    print(f"  {x_:.2f}  {1e3*v/(2*x_*gap):.3f}  {g:.3f}  {c:.2e}")
print(f"trajectories at 0.50: gain {mc_gain:.2f} +- {mc_err:.2f}")
print(f"half-cycle drift at 1 Hz {v/2:.2e} nm")
print(f"unipolar 50% pulses: elapsed-time gain {T_uni/T_dc:.3f}")
for d, g in duty_gain.items():
    print(f"forward duty {100*d:.0f}%: gain {g:.2f}")
print(f"zero-mean-voltage unequal wave: gain {T_asym/T_dc:.2f}")
print(f"  its net drift / DC drift {net_drift:.4f}")
for f, (a_, b_, g, g2) in early.items():
    print(f"time to {100*f:g}% arrival: DC {a_:.0f} s, fast {b_:.0f} s")
    print(f"  gain {g:.2f}; if both electrodes supply ions {g2:.2f}")
print(f"1% time from erfc law {t1:.0f} s")
print(f"gain ceiling at {low_field} MV/cm {low_gain:.2f}")
print(f"image force equals field force at {image_x:.2f} nm")
print(f"gain ceiling with image attraction {image_gain:.0f}")
print(f"trap spread {trap_sigma} eV: gain 10/50/90% "
      f"{trap_lo:.1f}/{trap_mid:.1f}/{trap_hi:.1f}")
print(f"local-field factor {lorentz:.2f}: gain {local_gain:.1f}")
print(f"with wear-out of mean life 10x DC: gain {wear_gain:.2f}")
print(f"ion sheet with a 10% field step across it: {sheet:.2e} 1/cm^2")
print(f"Poole-Frenkel lowering {pf:.3f} eV = {pf/kT:.1f} kT")
print(f"tunnel exponent, {e_barrier:.0f} eV barrier: {fn:.0f}")
print(f"field / rough breakdown field of {bd_field:.0f} MV/cm: "
      f"{field/bd_field:.2f}")
print("PASS")
```

Printed output:

```
gap 20 nm, hop 0.5 nm, hops across 40
field 2.0 MV/cm, voltage 4.0 V, T 398 K
barrier 1.2 eV, attempt rate 1e+13 1/s
relative permittivity 2.7
kT 0.03430 eV, s 1.458, tanh s 0.897
zero-field hop rate k0 6.378e-03 1/s
drift speed v 1.2960e-02 nm/s
spread coefficient D 3.611e-03 nm^2/s = 3.61e-17 cm^2/s
gap/v 1543 s, DC mean lifetime 1541 s
fast-reversal mean lifetime 56769 s = 15.77 h
gain ceiling 36.84; (gap/hop)tanh s 35.89
qV/2kT 58.3; small-hop ceiling 58.8
one cycle, half-period 386 s: forward 5.00 nm
  mean after full cycle 3.4e-16 nm
  rms spread after full cycle 2.36 nm
drift/gap, frequency (mHz), gain, fraction across in 1st half:
  0.05  6.480  35.871  -4.44e-16
  0.10  3.240  34.001  0.00e+00
  0.25  1.296  27.281  2.61e-12
  0.50  0.648  16.456  9.60e-05
  0.75  0.432  7.840  5.56e-02
  1.00  0.324  2.485  5.28e-01
  1.50  0.216  1.010  9.96e-01
  2.00  0.162  1.000  1.00e+00
trajectories at 0.50: gain 16.12 +- 0.21
half-cycle drift at 1 Hz 6.48e-03 nm
unipolar 50% pulses: elapsed-time gain 1.987
forward duty 51%: gain 23.97
forward duty 55%: gain 8.74
zero-mean-voltage unequal wave: gain 12.11
  its net drift / DC drift 0.0724
time to 1% arrival: DC 1012 s, fast 7177 s
  gain 7.09; if both electrodes supply ions 6.11
time to 0.01% arrival: DC 773 s, fast 3400 s
  gain 4.40; if both electrodes supply ions 4.06
1% time from erfc law 7206 s
gain ceiling at 0.5 MV/cm 14.66
image force equals field force at 0.82 nm
gain ceiling with image attraction 1373
trap spread 0.1 eV: gain 10/50/90% 19.1/37.0/53.9
local-field factor 1.57: gain 40.2
with wear-out of mean life 10x DC: gain 9.13
ion sheet with a 10% field step across it: 2.98e+11 1/cm^2
Poole-Frenkel lowering 0.653 eV = 19.0 kT
tunnel exponent, 3 eV barrier: 177
field / rough breakdown field of 6 MV/cm: 0.33
PASS
```
